# Why a SIMS dopant profile is not a carrier profile: test program

```python
"""
Result under test: a SIMS dopant profile C is not a carrier profile p.
C = N_s + clustered atoms + precipitated atoms (all in cm^-3).
N_s: substitutional acceptors; only these can supply holes in this model.
Clusters of m atoms obey clustered = N_s*(N_s/N_h)^(m-1).
A precipitate holds N_s at S. Donors N_D compensate acceptors.
Holes: p + N_D = N_s/(1+p/p1), p1 = (N_v/g)*exp(-E_A/kT).
Example: Mg-doped GaN staircase, with rough or chosen model parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Inputs: cm^-3, eV, K, nm
sims_levels = np.array([1e20, 3e19, 3e18])
thickness_nm = 200.0
m = 3
N_h = 3e19
S = 2.5e19
N_D = 1e18
E_A = 0.20
g = 4
hole_mass = 1.5
eps_r = 8.9
T = 300.0
k_eV = sc.k / sc.e
eps_cm = eps_r * sc.epsilon_0 / 100.0      # F/cm


def partition(total, power=m):
    """Return substitutional, clustered and precipitated atoms."""
    onset = S * (1 + (S / N_h) ** (power - 1))
    if total >= onset:
        sub = S
        clustered = sub * (sub / N_h) ** (power - 1)
        return sub, clustered, total - sub - clustered
    c = total / N_h
    y = brentq(lambda z: z + z ** power - c, 0.0, c, xtol=1e-14)
    return y * N_h, y ** power * N_h, 0.0


def band_density(temp=T, mass=hole_mass):
    """Effective valence-band density of states in cm^-3."""
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temp
                / sc.h ** 2) ** 1.5 * 1e-6


def ionization_density(energy=E_A, temp=T, mass=hole_mass):
    return band_density(temp, mass) / g * np.exp(-energy / (k_eV * temp))


def holes(sub, donors=N_D, p1=None):
    """Neutral-region hole density for sub > donors."""
    if p1 is None:
        p1 = ionization_density()
    b = p1 + donors
    c = p1 * (sub - donors)
    return 2 * c / (b + np.sqrt(b * b + 4 * c))


parts = np.array([partition(c) for c in sims_levels])
subs = parts[:, 0]
p_neutral = np.array([holes(n) for n in subs])
ionized = p_neutral + N_D
p1 = ionization_density()


# Atomic populations from direct minimization of the free energy.
# Densities are in units of N_h and energies in units of kT.
def minimized_partition(total):
    c = total / N_h

    def best_cluster(precip):
        available = c - precip

        def free_energy(nc):
            ns = available - m * nc
            return (ns * (np.log(ns) - 1)
                    + nc * (np.log(nc) - 1 + np.log(m))
                    + precip * np.log(S / N_h))
        return minimize_scalar(free_energy, bounds=(0, available / m),
                               method="bounded", options={"xatol": 1e-10})

    outer = minimize_scalar(lambda q: best_cluster(q).fun,
                            bounds=(0, 0.999 * c), method="bounded",
                            options={"xatol": 1e-9})
    nc = best_cluster(outer.x).x
    return np.array([c - outer.x - m * nc, m * nc, outer.x]) * N_h


for total, formula in zip(sims_levels, parts):
    direct = minimized_partition(total)
    assert np.max(np.abs(direct - formula)) < 2e-5 * total

# Logarithmic response of substitutional atoms to total dopant.
middle = sims_levels[1]
step = 1e-4
slope_fd = (np.log(partition(middle * np.exp(step))[0])
            - np.log(partition(middle * np.exp(-step))[0])) / (2 * step)
slope = 1 / (1 + (m - 1) * parts[1, 1] / middle)
assert abs(slope_fd - slope) < 1e-6


# Hole density from the band integral and explicit acceptor states.
def fermi_holes(sub):
    kT_J = sc.k * T
    prefactor = ((2 * hole_mass * sc.m_e / sc.hbar ** 2) ** 1.5
                 / (2 * np.pi ** 2) * kT_J ** 1.5 * 1e-6)

    def band_holes(fermi):
        eta = fermi / (k_eV * T)
        return prefactor * quad(
            lambda t: 2 * t * t / (np.exp(t * t + eta) + 1),
            0, 9, epsabs=0, epsrel=1e-10)[0]

    def imbalance(fermi):
        charged_weight = np.exp((fermi - E_A) / (k_eV * T))
        neutral_weight = sum(1.0 for state in range(g))
        negative = sub * charged_weight / (charged_weight + neutral_weight)
        return band_holes(fermi) + N_D - negative

    return band_holes(brentq(imbalance, 0.0, 0.6, xtol=1e-13))


p_fermi = np.array([fermi_holes(n) for n in subs])
degeneracy_change = np.max(np.abs(p_fermi / p_neutral - 1))
assert degeneracy_change < 0.005           # small nondegenerate error
assert abs(holes(S, N_D, 1e26) / (S - N_D) - 1) < 1e-5

# Nonlinear Poisson equation through the staircase, zero field at the ends.
h_nm = 0.5
cells = int(thickness_nm / h_nm)
sub_x = np.repeat(subs, cells)
neutral_x = np.repeat(p_neutral, cells)
x_nm = (np.arange(sub_x.size) + 0.5) * h_nm
coupling = sc.e / (eps_cm * k_eV * T)      # cm
weight = coupling * (h_nm * 1e-7) ** 2
u = np.log(neutral_x / 1e17)
diagonal = -2 * np.ones(u.size)
diagonal[[0, -1]] = -1
converged = False
for iteration in range(100):
    p_x = 1e17 * np.exp(u)
    neg_x = sub_x * p1 / (p1 + p_x)
    laplace = diagonal * u
    laplace[1:] += u[:-1]
    laplace[:-1] += u[1:]
    residual = laplace - weight * (p_x + N_D - neg_x)
    response = p_x + neg_x * (1 - neg_x / sub_x)
    bands = np.ones((3, u.size))
    bands[1] = diagonal - weight * response
    change = solve_banded((1, 1), bands, -residual)
    u += np.clip(change, -1, 1)
    if np.max(np.abs(change)) < 1e-10:
        converged = True
        break
assert converged
p_x = 1e17 * np.exp(u)
for i in range(3):
    center = i * cells + cells // 2
    assert abs(p_x[center] / p_neutral[i] - 1) < 1e-6

screen_nm = 1e7 / np.sqrt(coupling * (
    p_neutral + ionized * (1 - ionized / subs)))
near = cells - int(24 / h_nm)
far = cells - int(32 / h_nm)
dev = np.abs(np.log(p_x / neutral_x))
decay_nm = (x_nm[near] - x_nm[far]) / np.log(dev[near] / dev[far])
assert abs(decay_nm / screen_nm[0] - 1) < 0.02
edge_distance = np.minimum(abs(x_nm - thickness_nm),
                           abs(x_nm - 2 * thickness_nm))
edge_reach = np.max(edge_distance[abs(p_x / neutral_x - 1) > 0.01])

# Same SIMS total, but every atom substitutional.
p_all_sub = holes(sims_levels[0])
assert p_all_sub > 1.1 * p_neutral[0]
# Dilute, shallow, uncompensated limiting case.
dilute_total = 1e16
shallow_energy = 0.01
dilute_ratio = holes(partition(dilute_total)[0], 0.0,
                     ionization_density(shallow_energy)) / dilute_total
assert abs(dilute_ratio - 1) < 0.01

# Rough sizes of neglected effects, at the top plateau unless labelled
# otherwise. The level shifts are order-of-magnitude, with prefactor 1.
coulomb = sc.e / (4 * np.pi * eps_cm)      # eV cm
shift_ion = coulomb * ionized[0] ** (1 / 3)
shift_sub = coulomb * subs[0] ** (1 / 3)
p_shift_ion = holes(S, p1=ionization_density(E_A - shift_ion))
p_shift_sub = holes(S, p1=ionization_density(E_A - shift_sub))
assert p_shift_sub < subs[0] < sims_levels[0]
radius_cm = sc.hbar / np.sqrt(2 * hole_mass * sc.m_e * E_A * sc.e) * 100
overlap = radius_cm * subs[0] ** (1 / 3)
p_light = holes(S, p1=ionization_density(mass=1.0))
p_hot = holes(S, p1=ionization_density(temp=400.0))
p_donors = holes(S, donors=2 * N_D)
p_hydrogen = holes(0.9 * S)
charged_sub = partition(middle, power=2 * m)[0]
surface_width = 1e7 * np.sqrt(2 * eps_cm * 1.0
                              / (sc.e * (subs[0] - N_D)))
junction_width = 1e7 * np.sqrt(2 * eps_cm * 3.0
                               / (sc.e * (subs[2] - N_D)))

print(f"Temperature: {T:.0f} K; plateau thickness: {thickness_nm:.0f} nm")
print(f"Acceptor energy: {E_A:.2f} eV; degeneracy g: {g}")
print(f"Hole mass: {hole_mass:.1f} m_e; relative permittivity: {eps_r:.1f}")
print(f"Compensating donors N_D: {N_D:.2e} cm^-3")
print(f"Cluster size m: {m} atoms; N_h: {N_h:.2e} cm^-3")
print(f"Substitutional limit S: {S:.2e} cm^-3")
onset = S * (1 + (S / N_h) ** (m - 1))
print(f"Precipitation onset C*: {onset:.3e} cm^-3")
print(f"Band density N_v: {band_density():.3e} cm^-3")
print(f"Ionization density p1: {p1:.3e} cm^-3")
for i, name in enumerate(["Top", "Middle", "Bottom"]):
    print(f"{name} SIMS total: {sims_levels[i]:.3e} cm^-3")
    print(f"{name} substitutional: {subs[i]:.3e} cm^-3")
    print(f"{name} clustered atoms: {parts[i, 1]:.3e} cm^-3")
    print(f"{name} precipitated atoms: {parts[i, 2]:.3e} cm^-3")
    print(f"{name} ionized acceptors: {ionized[i]:.3e} cm^-3")
    print(f"{name} holes: {p_neutral[i]:.3e} cm^-3")
    print(f"{name} holes/SIMS: {100*p_neutral[i]/sims_levels[i]:.3f} %")
print(f"Middle response d ln N_s/d ln C: {slope:.3f} (no unit)")
print(f"Top SIMS/substitutional: {sims_levels[0]/subs[0]:.2f} (no unit)")
print(f"Top substitutional/holes: {subs[0]/p_neutral[0]:.1f} (no unit)")
print(f"Top holes if all substitutional: {p_all_sub:.3e} cm^-3")
print(f"Top N_s-N_D (full ionization): {S-N_D:.3e} cm^-3")
print(f"SIMS sheet density: {sims_levels.sum()*thickness_nm*1e-7:.3e} cm^-2")
print(f"Active sheet density: {subs.sum()*thickness_nm*1e-7:.3e} cm^-2")
print(f"Neutral hole sheet: {p_neutral.sum()*thickness_nm*1e-7:.3e} cm^-2")
print(f"Poisson hole sheet: {p_x.sum()*h_nm*1e-7:.3e} cm^-2")
print(f"Top screening length: {screen_nm[0]:.2f} nm; "
      f"Poisson decay: {decay_nm:.2f} nm")
print(f"Farthest cell center with over 1% edge deviation: {edge_reach:.1f} nm")
print(f"Shallow test: C={dilute_total:.1e} cm^-3, E={shallow_energy:.2f} eV")
print(f"Shallow test holes/SIMS: {100*dilute_ratio:.2f} %")
print(f"Largest degeneracy change in p: {100*degeneracy_change:.3f} %")
print(f"Level shift, ionized spacing: {shift_ion:.3f} eV; "
      f"p={p_shift_ion:.2e} cm^-3")
print(f"Level shift, N_s spacing: {shift_sub:.3f} eV; "
      f"p={p_shift_sub:.2e} cm^-3")
print(f"Acceptor radius * N_s^(1/3): {overlap:.3f} (no unit)")
print(f"Top holes, mass 1.0 m_e: {p_light:.3e} cm^-3")
print(f"Top holes at 400 K: {p_hot:.3e} cm^-3")
print(f"Top holes, donors doubled: {p_donors:.3e} cm^-3")
print(f"Top holes, 10% of N_s passivated by H: {p_hydrogen:.3e} cm^-3")
print(f"Middle N_s, charged cluster law if p=N_s in anneal: {charged_sub:.3e} cm^-3")
print(f"Surface depletion at 1 V if fully ionized, sharp edge: {surface_width:.1f} nm")
print(f"Bottom one-sided junction depletion at 3 V: {junction_width:.1f} nm")
print("all tests passed")
```

It prints:

```
Temperature: 300 K; plateau thickness: 200 nm
Acceptor energy: 0.20 eV; degeneracy g: 4
Hole mass: 1.5 m_e; relative permittivity: 8.9
Compensating donors N_D: 1.00e+18 cm^-3
Cluster size m: 3 atoms; N_h: 3.00e+19 cm^-3
Substitutional limit S: 2.50e+19 cm^-3
Precipitation onset C*: 4.236e+19 cm^-3
Band density N_v: 4.610e+19 cm^-3
Ionization density p1: 5.033e+15 cm^-3
Top SIMS total: 1.000e+20 cm^-3
Top substitutional: 2.500e+19 cm^-3
Top clustered atoms: 1.736e+19 cm^-3
Top precipitated atoms: 5.764e+19 cm^-3
Top ionized acceptors: 1.108e+18 cm^-3
Top holes: 1.085e+17 cm^-3
Top holes/SIMS: 0.108 %
Middle SIMS total: 3.000e+19 cm^-3
Middle substitutional: 2.047e+19 cm^-3
Middle clustered atoms: 9.530e+18 cm^-3
Middle precipitated atoms: 0.000e+00 cm^-3
Middle ionized acceptors: 1.090e+18 cm^-3
Middle holes: 8.952e+16 cm^-3
Middle holes/SIMS: 0.298 %
Bottom SIMS total: 3.000e+18 cm^-3
Bottom substitutional: 2.971e+18 cm^-3
Bottom clustered atoms: 2.913e+16 cm^-3
Bottom precipitated atoms: 0.000e+00 cm^-3
Bottom ionized acceptors: 1.010e+18 cm^-3
Bottom holes: 9.774e+15 cm^-3
Bottom holes/SIMS: 0.326 %
Middle response d ln N_s/d ln C: 0.611 (no unit)
Top SIMS/substitutional: 4.00 (no unit)
Top substitutional/holes: 230.5 (no unit)
Top holes if all substitutional: 3.639e+17 cm^-3
Top N_s-N_D (full ionization): 2.400e+19 cm^-3
SIMS sheet density: 2.660e+15 cm^-2
Active sheet density: 9.688e+14 cm^-2
Neutral hole sheet: 4.155e+12 cm^-2
Poisson hole sheet: 4.144e+12 cm^-2
Top screening length: 3.30 nm; Poisson decay: 3.30 nm
Farthest cell center with over 1% edge deviation: 21.2 nm
Shallow test: C=1.0e+16 cm^-3, E=0.01 eV
Shallow test holes/SIMS: 99.87 %
Largest degeneracy change in p: 0.075 %
Level shift, ionized spacing: 0.017 eV; p=1.92e+17 cm^-3
Level shift, N_s spacing: 0.047 eV; p=4.94e+17 cm^-3
Acceptor radius * N_s^(1/3): 0.104 (no unit)
Top holes, mass 1.0 m_e: 6.176e+16 cm^-3
Top holes at 400 K: 7.238e+17 cm^-3
Top holes, donors doubled: 5.616e+16 cm^-3
Top holes, 10% of N_s passivated by H: 9.809e+16 cm^-3
Middle N_s, charged cluster law if p=N_s in anneal: 2.334e+19 cm^-3
Surface depletion at 1 V if fully ionized, sharp edge: 6.4 nm
Bottom one-sided junction depletion at 3 V: 38.7 nm
all tests passed
```
